# Cubic Landau coefficient and order of the transition in diblock melts: a program that tests the result

```python
"""
Result under test: in mean field an incompressible AB diblock melt has a zero
cubic Landau coefficient when f = 1/2 and both segment lengths are equal, and
then orders continuously; with equal segment lengths and f different from 1/2
it orders by a jump.

Symbols: f = A fraction; chi = chi*N; x = q^2 N b^2/6 with b^2 = b_A b_B;
ratio = b_A/b_B; a = root-mean-square composition wave in the first star of
wavevectors; F = free energy in kT per chain relative to the disordered melt.
Near a = 0:  F = (chi_s - chi) a^2 + C a^3 + lam a^4.
The closed formulas are compared with a self-consistent field calculation in
symmetrized plane waves, in which all higher harmonics are relaxed.
"""
from functools import lru_cache
from itertools import product
import numpy as np
from scipy.constants import k as k_boltzmann
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar, root


# ---------- closed formulas ----------
def h_int(l, x):
    return (1 - np.exp(-x * l)) / x


def k_int(l, x):
    return (1 - (1 + x * l) * np.exp(-x * l)) / x**2


def t_int(l, x):
    return (x * l - 2 + (x * l + 2) * np.exp(-x * l)) / x**3


def linear_response(f, x, ratio=1.0):
    """Return K, z_A, z_B."""
    xa, xb, g = x * ratio, x / ratio, 1 - f
    saa = 2 * (xa * f - 1 + np.exp(-xa * f)) / xa**2
    sbb = 2 * (xb * g - 1 + np.exp(-xb * g)) / xb**2
    sab = h_int(f, xa) * h_int(g, xb)
    det = saa * sbb - sab**2
    return (saa + sbb + 2 * sab) / det, (sbb + sab) / det, -(saa + sab) / det


@lru_cache(maxsize=None)
def critical(f, ratio=1.0):
    """Return x* and the spinodal chi_s."""
    res = minimize_scalar(lambda x: linear_response(f, x, ratio)[0],
                          bounds=(0.5, 12), method="bounded",
                          options={"xatol": 1e-9})
    return float(res.x), float(res.fun) / 2


def cubic_integral(f, ratio=1.0):
    x = critical(f, ratio)[0]
    xa, xb, g = x * ratio, x / ratio, 1 - f
    _, za, zb = linear_response(f, x, ratio)
    return (za**3 * t_int(f, xa) + za**2 * zb * k_int(f, xa) * h_int(g, xb)
            + za * zb**2 * h_int(f, xa) * k_int(g, xb) + zb**3 * t_int(g, xb))


def ordered(decays, kinds):
    """Ordered chain integral at f = 1/2; 'h' changes sign at the junction."""
    n = len(kinds)
    halves = []
    for sign in (1.0, -1.0):
        m = np.diag(-np.array([0.0, *decays, 0.0]))
        for j, kind in enumerate(kinds):
            m[j, j + 1] = sign if kind == "h" else 1.0
        halves.append(expm(0.5 * m))
    return (halves[0] @ halves[1])[0, n]


def lamellar_quartic(x):
    A = ordered([x], "hh")
    B = ordered([4 * x], "pp")
    D = (ordered([4 * x, x], "phh") + ordered([x, x], "hph")
         + ordered([x, 4 * x], "hhp")) / np.sqrt(2)
    E = (ordered([x, 0, x], "hhhh") + 0.5 * ordered([x, 4 * x, x], "hhhh")
         - A**2 / 2)
    return A, B, D, E, (D**2 / (4 * B) - E) / A**4


# ---------- self-consistent field calculation ----------
def build(waves, key, size, first):
    """Star basis: squared lengths and triple-product averages."""
    stars = {}
    for w in waves:
        stars.setdefault(key(w), []).append(w)
    zero, one = key((0, 0, 0)), key(first)
    names = [zero, one] + [s for s in stars if s not in (zero, one)]
    index = {w: i for i, s in enumerate(names) for w in stars[s]}
    count = np.array([len(stars[s]) for s in names], float)
    triple = np.zeros((len(names),) * 3)
    for i, s in enumerate(names):
        u = stars[s][0]
        for v, j in index.items():
            w = tuple(-(p + q) for p, q in zip(u, v))
            if w in index:
                triple[i, j, index[w]] += count[i]
    r = np.sqrt(count)
    triple /= r[:, None, None] * r[None, :, None] * r[None, None, :]
    return np.array([size(stars[s][0]) for s in names], float), triple


def norm2(w):
    return sum(c * c for c in w)


def make_bcc(cut):
    waves = [w for w in product(range(-4, 5), repeat=3)
             if sum(w) % 2 == 0 and norm2(w) <= cut]
    return build(waves, lambda w: tuple(sorted(map(abs, w))),
                 lambda w: norm2(w) / 2, (1, 1, 0))


def make_hex():
    waves = [w for w in product(range(-5, 6), repeat=3)
             if sum(w) == 0 and norm2(w) <= 32]
    return build(waves, lambda w: max(tuple(sorted(w)),
                                      tuple(sorted(-c for c in w))),
                 lambda w: norm2(w) / 2, (1, -1, 0))


def make_two_wave(degrees):
    c = np.cos(np.radians(degrees))
    waves = [(n, m, 0) for n in range(-4, 5) for m in range(-4, 5)
             if abs(n) + abs(m) <= 4]
    return build(waves, lambda w: max((w[0], w[1]), (w[1], w[0]),
                                      (-w[0], -w[1]), (-w[1], -w[0])),
                 lambda w: w[0]**2 + w[1]**2 + 2 * w[0] * w[1] * c, (1, 0, 0))


LAM = build([(n, 0, 0) for n in range(-6, 7)], lambda w: abs(w[0]),
            lambda w: w[0]**2, (1, 0, 0))
HEX, BCC = make_hex(), make_bcc(22)


def chain(lattice, f, xa, xb, ja, jb):
    """ln Q and its derivatives with respect to the fields on A and on B."""
    size, triple = lattice
    blocks = []
    for field, x, t in ((ja, xa, f), (jb, xb, 1 - f)):
        w, v = np.linalg.eigh(np.tensordot(field, triple, 1) - np.diag(x * size))
        blocks.append((w, v, t, v @ (np.exp(t * w) * v[0])))
    q = blocks[0][3] @ blocks[1][3]
    grads = []
    for (w, v, t, _), other in zip(blocks, (blocks[1][3], blocks[0][3])):
        d = t * (w[:, None] - w[None, :]) / 2
        safe = np.where(np.abs(d) < 1e-6, 1.0, d)
        ratio = np.where(np.abs(d) < 1e-6, 1.0, np.sinh(safe) / safe)
        phi = t * np.exp(t * (w[:, None] + w[None, :]) / 2) * ratio
        p = v @ (np.outer(v.T @ other, v[0]) * phi) @ v.T
        grads.append(np.tensordot(triple, p, 2) / q)
    return np.log(q), grads[0], grads[1]


def solve_fields(lattice, f, a, chi, ratio):
    x = critical(f, ratio)[0]
    m = len(lattice[0]) - 1

    def evaluate(y):
        ja = np.concatenate(([0.0], y[:m] + y[m:]))
        jb = np.concatenate(([0.0], y[:m] - y[m:]))
        return chain(lattice, f, x * ratio, x / ratio, ja, jb)

    def residual(y):
        _, pa, pb = evaluate(y)
        target = 2 * y[m:] / chi
        target[0] = 2 * a
        return np.concatenate(((pa + pb)[1:], (pa - pb)[1:] - target))

    _, za, zb = linear_response(f, x, ratio)
    y0 = np.zeros(2 * m)
    y0[0], y0[m] = (za + zb) / 2 * a, (za - zb) / 2 * a
    y = root(residual, y0, tol=1e-13).x
    if np.max(np.abs(residual(y))) > 1e-9:      # approach from smaller a
        y0 = solve_fields(lattice, f, 0.8 * a, chi, ratio)[0] * 1.25
        y = root(residual, y0, tol=1e-13).x
        assert np.max(np.abs(residual(y))) < 1e-9
    return y, evaluate(y)[0]


def landau(lattice, f, a, chi, ratio=1.0):
    """F at fixed a, total <psi^2>, and dF/da."""
    y, ln_q = solve_fields(lattice, f, a, chi, ratio)
    h = y[len(y) // 2:]
    rest = np.sum(h[1:]**2)
    free = 2 * h[0] * a - chi * a**2 + rest / chi - ln_q
    return free, a**2 + rest / chi**2, 2 * (h[0] - chi * a)


def coefficients(lattice, f, ratio=1.0, gap=0.0):
    """C and lam from F(a) and F(-a), extrapolated to a = 0."""
    chi = critical(f, ratio)[1] - gap
    odd, even = [], []
    for a in (0.02, 0.01):
        plus = landau(lattice, f, a, chi, ratio)[0]
        minus = landau(lattice, f, -a, chi, ratio)[0]
        odd.append((plus - minus) / (2 * a**3))
        even.append(((plus + minus) / 2 - gap * a**2) / a**4)
    return (4 * odd[1] - odd[0]) / 3, (4 * even[1] - even[0]) / 3


def transition(lattice, f):
    """Smallest chi at which some a > 0 reaches F = 0."""
    chi_s = critical(f)[1]
    c, lam = coefficients(lattice, f)
    guess = -c / (2 * lam)

    def chi_equal(a):
        return brentq(lambda z: landau(lattice, f, a, z)[0],
                      chi_s - 1, chi_s + 1, xtol=1e-11)
    lo, hi = 0.3 * guess, 1.7 * guess
    res = minimize_scalar(chi_equal, bounds=(lo, hi), method="bounded",
                          options={"xatol": 1e-6})
    assert lo * 1.05 < res.x < hi * 0.97
    return float(res.fun), float(res.x), c, lam


# ---------- symmetric chain ----------
x_sym, chi_sym = critical(0.5)
A, B, D, E, lam_formula = lamellar_quartic(x_sym)
grid = np.linspace(0.1, 40, 800)
for frac in (0.5, 0.4):
    assert np.all(linear_response(frac, grid)[0] / 2 >= critical(frac)[1] - 1e-7)
small = 0.005
quadratic = (landau(HEX, 0.4, small, 9.0)[0]
             + landau(HEX, 0.4, -small, 9.0)[0]) / (2 * small**2)
assert abs(quadratic - (critical(0.4)[1] - 9.0)) < 5e-3

lam_scf = coefficients(LAM, 0.5, gap=1.0)[1]
assert abs(lam_scf / lam_formula - 1) < 2e-3 and lam_formula > 0
c_hex_sym, lam_hex = coefficients(HEX, 0.5, gap=1.0)
c_bcc_sym, lam_bcc = coefficients(BCC, 0.5, gap=1.0)
assert abs(c_hex_sym) < 1e-5 and abs(c_bcc_sym) < 1e-5
angles = (15, 30, 45, 60, 75, 90)
lam_two = [coefficients(make_two_wave(t), 0.5, gap=1.0)[1] for t in angles]
assert min(lam_two + [lam_hex, lam_bcc]) > lam_formula

for lattice, top in ((LAM, 0.33), (HEX, 0.15), (BCC, 0.10)):
    for amp in np.linspace(0.03, top, 9):
        assert landau(lattice, 0.5, amp, chi_sym)[0] > 0

growth = []
for excess in (0.01, 0.04):
    est = np.sqrt(excess / (2 * lam_formula))
    amp = brentq(lambda s: landau(LAM, 0.5, s, chi_sym + excess)[2],
                 0.3 * est, 2 * est, xtol=1e-12)
    assert abs(amp / est - 1) < 0.03
    growth.append((excess, amp, est))

# ---------- asymmetric chain ----------
f_asym = 0.40
x_as, chi_as = critical(f_asym)
i3 = cubic_integral(f_asym)
_, z_a, z_b = linear_response(f_asym, x_as)
chi_bcc, a_bcc, c_bcc, lam_bcc_as = transition(BCC, f_asym)
chi_hex, a_hex, c_hex, lam_hex_as = transition(HEX, f_asym)
assert abs(c_hex / (-np.sqrt(2 / 3) * i3) - 1) < 5e-3
assert abs(c_bcc / (-2 / np.sqrt(3) * i3) - 1) < 5e-3
assert chi_bcc < chi_as and chi_hex < chi_as
assert all(cubic_integral(float(s)) > 0 for s in np.linspace(0.05, 0.495, 90))

coarse = landau(make_bcc(14), f_asym, a_bcc, chi_bcc)[0]
fine, psi2, _ = landau(BCC, f_asym, a_bcc, chi_bcc)
assert abs(coarse - fine) / a_bcc**2 < 2e-3
step = 1e-3
slope = (landau(BCC, f_asym, a_bcc, chi_bcc + step)[0]
         - landau(BCC, f_asym, a_bcc, chi_bcc - step)[0]) / (2 * step)
assert abs(slope / (-psi2) - 1) < 1e-4
barrier = max(landau(BCC, f_asym, s * a_bcc, chi_bcc)[0]
              for s in np.linspace(0.1, 0.9, 17))
assert barrier > 0

chi_w, a_w, c_w, lam_w = transition(BCC, 0.48)
lead_w = critical(0.48)[1] - chi_w
assert abs(lead_w / (c_w**2 / (4 * lam_w)) - 1) < 0.05
assert abs(a_w / (-c_w / (2 * lam_w)) - 1) < 0.05

# ---------- unequal segment lengths ----------
mismatch = 1.10
i3_mis = cubic_integral(0.5, mismatch)
c_mis = coefficients(BCC, 0.5, mismatch)[0]
assert abs(i3_mis) > 1e-2
assert abs(c_mis / (-2 / np.sqrt(3) * i3_mis) - 1) < 1e-2
f_zero = brentq(lambda s: cubic_integral(s, mismatch), 0.35, 0.65)
assert abs(f_zero - 0.5) > 1e-3

# ---------- example in laboratory units ----------
b, v_seg = 0.7, 0.15                 # nm, nm^3
chi_0, chi_1 = 0.03, 4.0             # chi = chi_0 + chi_1/T, chi_1 in K
n_sym, n_as = 270, 290


def temperature(chi, n):
    return chi_1 / (chi / n - chi_0)


def period(x, n):
    return 2 * np.pi * b * np.sqrt(n / 6) / np.sqrt(x)


latent = k_boltzmann * chi_1 * psi2 / (v_seg * 1e-27) * 1e-6   # J/cm^3

# ---------- size of composition fluctuations, symmetric chain ----------
q_star, dq = np.sqrt(x_sym), 1e-3


def stiffness(q):
    return linear_response(0.5, q * q)[0] / 2 - chi_sym


curv = (stiffness(q_star + dq) + stiffness(q_star - dq)
        - 2 * stiffness(q_star)) / (2 * dq**2)
t1, t2 = 0.01, 0.04
full = quad(lambda q: q * q / (4 * np.pi**2)
            * (1 / (t1 + stiffness(q)) - 1 / (t2 + stiffness(q))),
            0.2, 30, points=[q_star - 0.1, q_star, q_star + 0.1], limit=400)[0]
peak = q_star**2 / (4 * np.pi * np.sqrt(curv)) * (t1**-0.5 - t2**-0.5)
assert abs(full / peak - 1) < 0.05
r_g = b * np.sqrt(n_sym / 6)
crowding = n_sym * v_seg / r_g**3
fluct = (lam_formula * crowding * x_sym / (np.pi * np.sqrt(curv)))**(2 / 3)

# ---------- output ----------
print(f"f=0.50: x* = {x_sym:.4f}, spinodal chi N = {chi_sym:.4f}")
print(f"f=0.50: chain integrals A = {A:.6f}, B = {B:.6f}")
print(f"f=0.50: chain integrals D = {D:.6f}, E = {E:.6f}")
print(f"f=0.50: lamellar quartic, formula = {lam_formula:.4f}")
print(f"f=0.50: lamellar quartic, field calculation = {lam_scf:.4f}")
print(f"f=0.50: cubic C, field calculation: hex {c_hex_sym:.1e}, bcc {c_bcc_sym:.1e}")
print(f"f=0.50: quartic hex = {lam_hex:.3f}, bcc = {lam_bcc:.3f}")
for t, value in zip(angles, lam_two):
    print(f"f=0.50: quartic of two equal waves at {t} deg = {value:.3f}")
for excess, amp, est in growth:
    print(f"f=0.50: chi N excess {excess:.2f}: a = {amp:.5f}, Landau {est:.5f}")
for s in (0.10, 0.20, 0.30, 0.40, 0.45, 0.49):
    print(f"f={s:.2f}: I3 = {cubic_integral(s):.4f}, spinodal = {critical(s)[1]:.4f}")
print(f"f=0.40: x* = {x_as:.4f}, z_A = {z_a:.4f}, z_B = {z_b:.4f}")
print(f"f=0.40: C hex, formula = {-np.sqrt(2/3)*i3:.4f}, field calc. = {c_hex:.4f}")
print(f"f=0.40: C bcc, formula = {-2/np.sqrt(3)*i3:.4f}, field calc. = {c_bcc:.4f}")
print(f"f=0.40: quartic hex = {lam_hex_as:.3f}, bcc = {lam_bcc_as:.3f}")
print(f"f=0.40: hex reaches F=0 at chi N = {chi_hex:.4f}, a = {a_hex:.4f}")
print(f"f=0.40: bcc reaches F=0 at chi N = {chi_bcc:.4f}, a = {a_bcc:.4f}")
print(f"f=0.40: bcc lead over spinodal = {chi_as-chi_bcc:.4f} in chi N")
print(f"f=0.40: Landau estimate of lead = {c_bcc**2/(4*lam_bcc_as):.4f}, "
      f"of a = {-c_bcc/(2*lam_bcc_as):.4f}")
print(f"f=0.40: barrier at bcc transition = {barrier:.3e} kT per chain")
print(f"f=0.40: total <psi^2> at bcc transition = {psi2:.5f}")
print(f"f=0.48: bcc lead = {lead_w:.5f}, Landau {c_w**2/(4*lam_w):.5f}")
print(f"f=0.48: bcc a = {a_w:.5f}, Landau {-c_w/(2*lam_w):.5f}")
print(f"Inputs: b = {b} nm, segment volume = {v_seg} nm^3")
print(f"Inputs: chi = {chi_0} + {chi_1} K/T, N = {n_sym} (f=0.50), {n_as} (f=0.40)")
print(f"N={n_sym}: R_g = {r_g:.2f} nm, lamellar period = {period(x_sym, n_sym):.2f} nm")
print(f"N={n_sym}: mean-field continuous ordering at T = {temperature(chi_sym, n_sym):.1f} K")
print(f"N={n_as}: 2 pi/q* = {period(x_as, n_as):.2f} nm")
print(f"N={n_as}: mean-field bcc transition at T = {temperature(chi_bcc, n_as):.1f} K")
print(f"N={n_as}: spinodal at T = {temperature(chi_as, n_as):.1f} K")
print(f"N={n_as}: latent heat = {latent*1e3:.3f} mJ/cm^3")
print(f"b_A/b_B = {mismatch:.2f}, f=0.50: I3 = {i3_mis:.4f}, C bcc = {c_mis:.4f}")
print(f"b_A/b_B = {mismatch:.2f}: cubic term vanishes at f = {f_zero:.4f}")
print(f"Fluctuations: curvature c = {curv:.4f} R_g^2, N v/R_g^3 = {crowding:.4f}")
print(f"Fluctuations: peak formula / full integral = {peak/full:.4f}")
print(f"Fluctuations: one-loop scale at spinodal = {fluct:.3f} in chi N")
print("all good")
```

Output:

```
f=0.50: x* = 3.7852, spinodal chi N = 10.4949
f=0.50: chain integrals A = 0.095285, B = 0.061684
f=0.50: chain integrals D = 0.007874, E = -0.000555
f=0.50: lamellar quartic, formula = 9.7853
f=0.50: lamellar quartic, field calculation = 9.7852
f=0.50: cubic C, field calculation: hex -1.6e-10, bcc 3.9e-12
f=0.50: quartic hex = 17.685, bcc = 27.665
f=0.50: quartic of two equal waves at 15 deg = 14.794
f=0.50: quartic of two equal waves at 30 deg = 15.094
f=0.50: quartic of two equal waves at 45 deg = 15.446
f=0.50: quartic of two equal waves at 60 deg = 15.710
f=0.50: quartic of two equal waves at 75 deg = 15.841
f=0.50: quartic of two equal waves at 90 deg = 15.875
f=0.50: chi N excess 0.01: a = 0.02257, Landau 0.02260
f=0.50: chi N excess 0.04: a = 0.04494, Landau 0.04521
f=0.10: I3 = 216.1714, spinodal = 74.3314
f=0.20: I3 = 30.3857, spinodal = 24.6133
f=0.30: I3 = 9.2207, spinodal = 14.6349
f=0.40: I3 = 3.1357, spinodal = 11.3440
f=0.45: I3 = 1.4348, spinodal = 10.6978
f=0.49: I3 = 0.2791, spinodal = 10.5029
f=0.40: x* = 3.8433, z_A = 13.9312, z_B = -8.7567
f=0.40: C hex, formula = -2.5603, field calc. = -2.5603
f=0.40: C bcc, formula = -3.6208, field calc. = -3.6205
f=0.40: quartic hex = 18.019, bcc = 21.568
f=0.40: hex reaches F=0 at chi N = 11.2593, a = 0.0640
f=0.40: bcc reaches F=0 at chi N = 11.2315, a = 0.0576
f=0.40: bcc lead over spinodal = 0.1125 in chi N
f=0.40: Landau estimate of lead = 0.1519, of a = 0.0839
f=0.40: barrier at bcc transition = 2.460e-05 kT per chain
f=0.40: total <psi^2> at bcc transition = 0.00333
f=0.48: bcc lead = 0.00377, Landau 0.00381
f=0.48: bcc a = 0.01164, Landau 0.01177
Inputs: b = 0.7 nm, segment volume = 0.15 nm^3
Inputs: chi = 0.03 + 4.0 K/T, N = 270 (f=0.50), 290 (f=0.40)
N=270: R_g = 4.70 nm, lamellar period = 15.16 nm
N=270: mean-field continuous ordering at T = 451.0 K
N=290: 2 pi/q* = 15.60 nm
N=290: mean-field bcc transition at T = 458.2 K
N=290: spinodal at T = 438.7 K
N=290: latent heat = 1.227 mJ/cm^3
b_A/b_B = 1.10, f=0.50: I3 = 0.5632, C bcc = -0.6502
b_A/b_B = 1.10: cubic term vanishes at f = 0.5201
Fluctuations: curvature c = 3.6428 R_g^2, N v/R_g^3 = 0.3911
Fluctuations: peak formula / full integral = 0.9951
Fluctuations: one-loop scale at spinodal = 1.801 in chi N
all good
```
